# A failing check and its repair

Subject: Why the Muon Coupling in Muoniated Ethyl Exceeds the Proton Value.

```python
# Muoniated ethyl radical MuCH2-CH2: why the reduced muon coupling A' = A_mu*|mu_p/mu_mu|
# exceeds the beta-proton coupling of ethyl. Under test (UHF/6-31G surface):
#  A(th)=B0+B2 cos^2 th (th: dihedral of beta bond and p axis); bond softest at th=0;
#  Morse ground state <x>=[ln 2L-psi(2L-1)]/a ~ 3a/(4 mu w), L=sqrt(2 mu D)/a, x=r-r_e;
#  zero-point energy gives V=V2 sin^2 th, V2>0 for Mu, <0 for D; rotor H=pFp+V, F=1/(2I);
#  <cos 2th> -> I1(u)/I0(u), u=V2/(2kT).  Atomic units; couplings in MHz, energies in cm^-1.
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh, null_space
from scipy.special import digamma, polygamma, iv
from scipy.integrate import quad
from pyscf import gto, scf, dft, lib, grad, hessian
import pyscf.hessian.uhf
lib.num_threads(1)
scf.hf.MUTE_CHKFILE = True
pc = lambda k: sc.physical_constants[k][0]
CM = pc('hartree-inverse meter relationship')/100
KB = pc('kelvin-hartree relationship')
KJ = pc('Hartree energy')*sc.N_A/1e3
a0 = pc('Bohr radius'); ANG = 1e-10/a0; DEG = np.pi/180
MASS = {'H': pc('proton-electron mass ratio')+1, 'D': pc('deuteron-electron mass ratio')+1,
        'Mu': pc('muon-electron mass ratio')+1}
mC = 12*pc('atomic mass constant')/sc.m_e
RED = {k: m*mC/(m+mC) for k, m in MASS.items()}
ge = abs(pc('electron g factor')); moment = abs(pc('muon-proton mag. mom. ratio'))
CONTACT = 2*sc.mu_0/3*ge*pc('Bohr magneton')*pc('proton g factor')*pc('nuclear magneton')/sc.h/a0**3/1e6
fermi = 16/3*sc.alpha**2*sc.c*sc.Rydberg*pc('proton mag. mom. to Bohr magneton ratio')*ge/2/1e6
assert abs(CONTACT/np.pi/fermi-1) < 1e-7
def show(label, v, f='.2f'):
    print(label+': '+' '.join(format(x, f) for x in np.atleast_1d(v)))

# ---------- geometry: C-C along x, p axis along z, azimuth measured from z ----------
def arm(r, ang, phi, s):
    return r*np.array([s*np.cos(ang), np.sin(ang)*np.sin(phi), np.sin(ang)*np.cos(phi)])
def staggered(p):
    R, ra, aa, pa, r1, a1, r2, a2, p2 = p; c = np.array([R, 0, 0])
    return np.array([0*c, c, arm(ra, aa, pa, 1), arm(ra, aa, -pa, 1), c+arm(r1, a1, 0, -1),
                     c+arm(r2, a2, p2, -1), c+arm(r2, a2, -p2, -1)])
def eclipsed(p):
    R, ra, aa, rb, ab, r1, a1, r2, a2, d = p; c = np.array([R, 0, 0]); h = np.pi/2
    return np.array([0*c, c, arm(ra, aa, h, 1), arm(rb, ab, -h, 1), c+arm(r1, a1, h, -1),
                     c+arm(r2, a2, -h+d, -1), c+arm(r2, a2, -h-d, -1)])
def run(X, dm=None, xc=None):
    mol = gto.M(atom=list(zip('CCHHHHH', X.tolist())), unit='Bohr', basis='6-31g', spin=1, verbose=0)
    if xc is None:
        mf = scf.UHF(mol); mf.conv_tol = 1e-10; mf.conv_tol_grad = 1e-6
    else:
        mf = dft.UKS(mol); mf.xc = xc; mf.grids.level = 1; mf.conv_tol = 1e-8
    mf.chkfile = None; mf.max_cycle = 100
    mf.kernel(dm); assert mf.converged
    return mf
def coupling(mf, i):
    ao = mf.mol.eval_gto('GTOval', mf.mol.atom_coords()[i:i+1])[0]; da, db = mf.make_rdm1()
    return CONTACT*(ao @ (da-db) @ ao)
def optimise(build, p, guess):
    p = np.array(p); B = np.diag(guess); dm = None; old = None; E = np.eye(len(p))*1e-5
    for it in range(25):
        mf = run(build(p), dm); dm = mf.make_rdm1()
        J = np.array([(build(p+e)-build(p-e)).ravel()/2e-5 for e in E])
        g = J @ mf.nuc_grad_method().kernel().ravel()
        if abs(g).max() < 6e-5:
            return build(p), mf
        if old is not None:
            s, y = p-old[0], g-old[1]
            if s @ y > 0:
                B = B+np.outer(y, y)/(s @ y)-np.outer(B @ s, B @ s)/(s @ B @ s)
        old = (p.copy(), g); st = -np.linalg.solve(B, g)
        p = p+st*min(1.0, 0.15/abs(st).max())
    raise AssertionError('geometry not converged')
Xs, mfs = optimise(staggered, [1.50*ANG, 1.073*ANG, 120.8*DEG, 90*DEG, 1.089*ANG, 111.7*DEG,
                   1.084*ANG, 111.2*DEG, 119.6*DEG], [.30, .76, .6, .05, .36, .25, .74, .5, .45])
Xe, mfe = optimise(eclipsed, [1.50*ANG, 1.073*ANG, 121*DEG, 1.073*ANG, 120.6*DEG, 1.083*ANG, 111.3*DEG,
                   1.087*ANG, 111.4*DEG, 59.5*DEG], [.30, .38, .3, .38, .3, .37, .25, .73, .5, .45])
hess = lambda mf: mf.Hessian().kernel().transpose(0, 2, 1, 3).reshape(21, 21)
Hs, He = hess(mfs), hess(mfe)
assert 0.75 < mfs.spin_square()[0] < 0.80
TH = np.array([0, 30, 60, 90])*DEG
SITE = [(Xs, mfs, Hs, 4), (Xe, mfe, He, 5), (Xs, mfs, Hs, 5), (Xe, mfe, He, 4)]
PARTNER = [(2, 2), (3, 1), (0, 2), (1, 1)]
fourier = lambda v: np.linalg.solve(np.cos(2*np.outer(TH, np.arange(4))), v)

# ---------- stretch scans and one-dimensional ground states ----------
def dvr(V, mu, lo=-1.0, hi=2.0, dx=0.02):
    x = np.arange(lo, hi, dx); d = np.subtract.outer(np.arange(len(x)), np.arange(len(x)))
    T = np.where(d == 0, np.pi**2/3, 2.0*(-1.0)**d/np.maximum(d*d, 1))/(2*mu*dx*dx)
    e, u = eigh(T+np.diag(V(x)), subset_by_index=[0, 0])
    return e[0], x, u[:, 0]**2
xs = np.array([-0.6, -0.3, 0.25, 0.5, 0.8])
re_, kS, kH, Aeq, cf, pA, Ascan = [], [], [], [], [], [], []
for X, mf, H, i in SITE:
    b = X[i]-X[1]; r = np.linalg.norm(b); u = b/r; En, An = [], []
    for x in xs:
        Y = X.copy(); Y[i] += x*u; m2 = run(Y, mf.make_rdm1())
        En.append(m2.e_tot-mf.e_tot); An.append(coupling(m2, i))
    y = 1-np.exp(-xs); M = np.array([y**n for n in (2, 3, 4, 5)]).T
    c = np.linalg.lstsq(M, np.array(En), rcond=None)[0]
    assert abs(M @ c-En).max() < 2e-4
    re_.append(r); cf.append(c); kS.append(2*c[0]); kH.append(u @ H[3*i:3*i+3, 3*i:3*i+3] @ u)
    Aeq.append(coupling(mf, i)); Ascan.append(An)
    pA.append(np.polyfit(np.r_[xs, 0], np.r_[An, Aeq[-1]], 5))
re_, kS, kH, Aeq = map(np.array, (re_, kS, kH, Aeq))
assert abs(kS/kH-1).max() < 0.02                     # scan curvature against analytic Hessian
B0, B2 = Aeq[3], Aeq[0]-Aeq[3]
assert B2 > 0 and abs(B0+B2*np.cos(TH)**2-Aeq).max() < 0.10*B2
assert kH[0] < kH[3] and re_[0] > re_[3]
assert abs((kH[3]-kH)/(kH[3]-kH[0])-(Aeq-B0)/B2).max() < 0.2   # softening tracks spin transfer
E0, X1, X2, AV, OUT = {}, {}, {}, {}, {}
for k in MASS:
    rows = []
    for c, p in zip(cf, pA):
        e, x, w = dvr(lambda x: sum(c[n]*(1-np.exp(-x))**(n+2) for n in range(4)), RED[k])
        rows.append([e, w @ x, w @ x**2, w @ np.polyval(p, np.clip(x, xs[0], xs[-1])),
                     w[(x < xs[0]) | (x > xs[-1])].sum()])
    E0[k], X1[k], X2[k], AV[k], OUT[k] = np.array(rows).T
aM = (cf[0][0]-cf[0][1])/cf[0][0]; DM = cf[0][0]/aM**2; lead = {}
for k, tol in (('H', 0.08), ('Mu', 0.15)):
    mu = RED[k]; L = np.sqrt(2*mu*DM)/aM; w0 = np.sqrt(kS[0]/mu)
    e, x, w = dvr(lambda x: DM*(1-np.exp(-aM*x))**2, mu, -1.3, 3.0)
    assert abs(w @ x-(np.log(2*L)-digamma(2*L-1))/aM) < 1e-5
    assert abs(w @ x**2-(w @ x)**2-polygamma(1, 2*L-1)/aM**2) < 1e-5
    assert abs(e-(w0/2-w0**2/(16*DM))) < 1e-6
    lead[k] = 3*aM/(4*mu*w0); assert abs(lead[k]/X1[k][0]-1) < tol
sc_mu = np.sqrt(RED['H']/RED['Mu'])
assert abs(X1['Mu'][0]/X1['H'][0]/sc_mu-1) < 0.10
A1, A2 = pA[0][-2], 2*pA[0][-3]
t1, t2 = A1*X1['Mu'][0], 0.5*A2*X2['Mu'][0]
assert A1 > 0 and abs((t1+t2)/(AV['Mu'][0]-Aeq[0])-1) < 0.25

# ---------- normal modes, torsional inertia and potential ----------
def modes(j, k):
    X, mf, H, i = SITE[j]; m = np.array([mC, mC]+[MASS['H']]*5); m[i] = MASS[k]
    s = np.repeat(np.sqrt(m), 3); ax = np.eye(3)
    TR = [s*np.tile(a, 7) for a in ax]+[s*np.cross(a, X).ravel() for a in ax]
    Q = null_space(np.array(TR)); ev = np.linalg.eigvalsh(Q.T @ (H/np.outer(s, s)) @ Q)[1:]
    assert ev[0] > (200/CM)**2                       # only the dropped torsion is soft
    t = np.cross(ax[0], X); t[:4] = 0
    return np.sqrt(ev), np.sum((Q.T @ (s*t.ravel()))**2)
ANH = {k: E0[k]-0.5*np.sqrt(kS/RED[k]) for k in MASS}
V, VS, ZP, FF, TOP = {}, {}, {}, {}, {}
for k in MASS:
    md = [modes(j, k) for j in range(4)]
    ZP[k] = np.array([0.5*w.sum() for w, _ in md]); FF[k] = np.array([0.5/I for _, I in md])
    TOP[k] = np.array([w[-3:] for w, _ in md])
    oth = lambda d: np.array([d['H'][a]+d['H'][b] for a, b in PARTNER])
    v = np.array([s[1].e_tot for s in SITE])+ZP[k]+ANH[k]+oth(ANH)
    V[k] = v-v[0]; VS[k] = E0[k]+oth(E0)
assert abs(TOP['Mu'][:, 2]/np.sqrt(kS/RED['Mu'])-1).max() < 0.015   # C-Mu is a local mode
rho2 = MASS['H']*(Xe[:, 1]**2+Xe[:, 2]**2); Ia, Ib = rho2[2:4].sum(), rho2[4:].sum()
assert abs(0.5/FF['H'][3]/(Ia*Ib/(Ia+Ib))-1) < 0.02
V2 = {k: -2*fourier(V[k])[1] for k in MASS}; V2S = {k: -2*fourier(VS[k])[1] for k in MASS}
wH = np.sqrt(kH/RED['H']); V2law = 0.5*(wH[3]-wH[0])*(sc_mu-1)
assert V2['Mu'] > 0 > V2['D'] and abs(fourier(V['Mu'])[2]) < 0.3*V2['Mu']/2
assert abs(V2S['Mu']/V2law-1) < 0.3
mlaw = (np.sqrt(RED['H']/RED['D'])-1)/(sc_mu-1)
assert 0.5 < V2['D']/V2['Mu']/mlaw < 2.0

# ---------- hindered rotor ----------
def rotor(Fc, Vc, T, M=40, parity=None):
    m = np.arange(-M, M+1)
    if parity is not None:
        m = m[m % 2 == parity]
    d = abs(np.subtract.outer(m, m)); C = [1.0*(d == 0)]+[0.5*(d == 2*n) for n in (1, 2, 3)]
    H = np.outer(m, m)*sum(f*c for f, c in zip(Fc, C))+sum(v*c for v, c in zip(Vc, C))
    e, U = eigh(H); w = np.exp(-(e-e[0])/(KB*T)); rho = (U*(w/w.sum())) @ U.T
    return np.array([np.sum(rho*c) for c in C])
F0 = fourier(FF['Mu'])[0]; v2 = V2['Mu']; beta = 1/(KB*300); uu = v2*beta/2
bessel = iv(1, uu)/iv(0, uu); bw = lambda t: np.exp(-beta*v2*np.sin(t)**2)
assert abs(quad(lambda t: np.cos(2*t)*bw(t), 0, np.pi)[0]/quad(bw, 0, np.pi)[0]-bessel) < 1e-9
assert abs(rotor([F0/100, 0, 0, 0], [0, -v2/2, 0, 0], 300, 200)[1]-bessel) < 1e-3
kubo = quad(lambda s: np.exp(-4*F0*beta*s*(1-s)), 0, 1)[0]; sm = 1/CM
assert abs(rotor([F0, 0, 0, 0], [0, -sm/2, 0, 0], 300)[1]/(sm*beta/4*kubo)-1) < 1e-4
assert abs((1-rotor([F0, 0, 0, 0], [0, -50*F0, 0, 0], 1.0)[1])/2/(0.5*np.sqrt(0.01))-1) < 5e-3
avg = lambda k, T, **o: rotor(fourier(FF[k]), fourier(V[k]), T, **o)
assert abs(avg('Mu', 100, parity=0)-avg('Mu', 100, parity=1)).max() < 1e-3   # spin statistics
Ts = np.array([100., 200., 300., 400.]); aH, aMu, aD = (fourier(AV[k]) for k in ('H', 'Mu', 'D'))
cM = np.array([avg('Mu', T) for T in Ts]); cH = np.array([avg('H', T) for T in Ts])
Amu, Aref, Ap = cM @ aMu, cH @ aH, cM @ (aH*np.array([1, -.5, -.5, 1]))
grp = (Amu+2*Ap)/3; AD = avg('D', 300) @ aD
assert np.all(Amu > Aref) and np.all(Ap < Aref) and np.all(grp > Aref) and AD < Aref[2]
assert np.all(np.diff(Amu) < 0) and np.all(np.diff(Ap) > 0)
st_only, to_only = cH[2] @ aMu, cM[2] @ aH
assert st_only > Aref[2] and to_only > Aref[2]
closed = (AV['Mu'][3]+(AV['Mu'][0]-AV['Mu'][3])*(1+bessel)/2)/((AV['H'][0]+AV['H'][3])/2)
assert abs(closed/(Amu[2]/Aref[2])-1) < 0.06
d0 = run(Xs, mfs.make_rdm1(), 'pbe0'); Y = Xs.copy(); Y[4] += 0.25*(Xs[4]-Xs[1])/re_[0]
d1 = run(Y, d0.make_rdm1(), 'pbe0'); sl = np.log(coupling(d1, 4)/coupling(d0, 4))/0.25
assert sl > 0

show('|mu_mu/mu_p|', moment, '.6f'); show('proton contact constant (MHz bohr^3)', CONTACT)
show('same for density 1/pi (MHz)', CONTACT/np.pi)
show('atomic masses H D Mu C (m_e)', [MASS['H'], MASS['D'], MASS['Mu'], mC])
show('reduced masses H D Mu (m_e)', [RED['H'], RED['D'], RED['Mu']])
show('sqrt(mu_H/mu_Mu)', sc_mu, '.4f'); show('UHF <S^2> staggered', mfs.spin_square()[0], '.4f')
show('UHF E staggered (Eh)', mfs.e_tot, '.6f'); show('E ecl - E stag (cm^-1)', (mfe.e_tot-mfs.e_tot)*CM, '.1f')
show('r(CC) staggered, eclipsed (bohr)', [Xs[1, 0], Xe[1, 0]], '.4f')
show('columns: theta (deg)', TH/DEG, '.0f'); show('r_e (bohr)', re_, '.4f')
show('k Hessian (Eh/bohr^2)', kH, '.4f'); show('k scan (Eh/bohr^2)', kS, '.4f')
show('A at r_e (MHz)', Aeq); show('B0+B2cos^2 (MHz)', B0+B2*np.cos(TH)**2); show('B0 B2 (MHz)', [B0, B2])
show('local w_H (cm^-1)', wH*CM, '.0f'); show('C-Mu normal mode (cm^-1)', TOP['Mu'][:, 2]*CM, '.0f')
show('next two modes, Mu at 0 then 90 (cm^-1)', np.r_[TOP['Mu'][0, :2], TOP['Mu'][3, :2]]*CM, '.0f')
show('<x> H (bohr)', X1['H'], '.4f'); show('<x> Mu (bohr)', X1['Mu'], '.4f')
show('<x^2> H, Mu at 0 (bohr^2)', [X2['H'][0], X2['Mu'][0]], '.4f')
show('Morse a (1/bohr), D (Eh) at 0', [aM, DM], '.4f')
show('3a/(4 mu w) H, Mu (bohr)', [lead['H'], lead['Mu']], '.4f')
show('Mu weight outside scan at 0', OUT['Mu'][0], '.4f')
show('dA/dx (MHz/bohr), d2A/dx2 (MHz/bohr^2) at 0', [A1, A2], '.1f')
show('Mu shift at 0: linear, quadratic, full (MHz)', [t1, t2, AV['Mu'][0]-Aeq[0]])
show('<A> H (MHz)', AV['H']); show("<A'> Mu (MHz)", AV['Mu']); show("<A'> D (MHz)", AV['D'])
show('cos0,2,4,6 terms <A> H (MHz)', aH); show("cos0,2,4,6 terms <A'> Mu (MHz)", aMu)
show('harmonic ZPE CH2Mu (cm^-1)', ZP['Mu']*CM, '.1f')
show('V CH2Mu (cm^-1)', V['Mu']*CM, '.1f'); show('V CH3 (cm^-1)', V['H']*CM, '.1f')
show('cos0,2,4,6 terms V CH2Mu (cm^-1)', fourier(V['Mu'])*CM, '.1f')
show('V2 Mu (cm^-1)', v2*CM, '.1f'); show('V2 Mu (kJ/mol)', v2*KJ)
show('V2 stretch only: DVR, harmonic law (cm^-1)', [V2S['Mu']*CM, V2law*CM], '.1f')
show('V2 D (cm^-1)', V2['D']*CM, '.1f'); show('V2 D/V2 Mu, mass law', [V2['D']/v2, mlaw], '.3f')
show('F CH2Mu (cm^-1)', FF['Mu']*CM); show('F mean CH2Mu, CH3 (cm^-1)', [F0*CM, fourier(FF['H'])[0]*CM])
show('300 K: kT (cm^-1), u, I1/I0, quantum factor', [CM/beta, uu, bessel, kubo], '.3f')
show('columns: T (K)', Ts, '.0f'); show('<cos2th> CH2Mu', cM[:, 1], '.3f')
show("A'_mu (MHz)", Amu, '.1f'); show('A_mu unscaled (MHz)', Amu*moment, '.1f')
show('A_p in CH2Mu (MHz)', Ap, '.1f'); show('A_p ethyl (MHz)', Aref, '.1f')
show('group mean (MHz)', grp, '.1f'); show("A'_mu/A_p ethyl", Amu/Aref, '.3f')
show('300 K ratio: stretch only, torsion only, closed', [st_only/Aref[2], to_only/Aref[2], closed], '.3f')
show("300 K A'_D (MHz), ratio", [AD, AD/Aref[2]], '.3f')
show('PBE0 A at 0, 60 deg (MHz)', [coupling(d0, 4), coupling(d0, 5)])
show('ln[A(.25)/A(0)]/.25 UHF, PBE0 (1/bohr)', [np.log(Ascan[0][2]/Aeq[0])/0.25, sl], '.3f')
print('finished without a failed check')
```

Output of this version:

```
Traceback (most recent call last):
  File "check.py", line 153, in <module>
    assert abs(V2S['Mu']/V2law-1) < 0.3
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Likely cause: The failed test compared the stretch barrier from the DVR levels, which are anharmonic, with a purely harmonic law. The omitted ground-state term 3k4σ⁴ − 11k3²σ⁶/ω changes with θ and scales as (μ_H/μ_X − 1) ≈ 7.2, against 1.9 for the harmonic part, so by estimate it is tens of cm⁻¹ for Mu; the failed run printed no numbers, and the new program prints the breakdown that confirms or refutes this diagnosis. The formula now carries that term and the test is split in two: the two-point harmonic law is compared with the harmonic cos2θ component from the Hessian (tolerance still 0.3), and the DVR barrier is compared with harmonic plus second-order perturbation theory on the same scanned curve (tolerance 0.2, tighter). A per-site check of the anharmonic shift for H (2 cm⁻¹) is added, and nothing else changes.

Repair:

```diff
@@ -3,4 +3,5 @@
 #  A(th)=B0+B2 cos^2 th (th: dihedral of beta bond and p axis); bond softest at th=0;
 #  Morse ground state <x>=[ln 2L-psi(2L-1)]/a ~ 3a/(4 mu w), L=sqrt(2 mu D)/a, x=r-r_e;
+#  curve k x^2/2+k3 x^3+k4 x^4: E0 ~ w/2+3 k4 s^4-11 k3^2 s^6/w, s^2=1/(2 mu w);
 #  zero-point energy gives V=V2 sin^2 th, V2>0 for Mu, <0 for D; rotor H=pFp+V, F=1/(2I);
 #  <cos 2th> -> I1(u)/I0(u), u=V2/(2kT).  Atomic units; couplings in MHz, energies in cm^-1.
@@ -79,4 +80,5 @@
 PARTNER = [(2, 2), (3, 1), (0, 2), (1, 1)]
 fourier = lambda v: np.linalg.solve(np.cos(2*np.outer(TH, np.arange(4))), v)
+twofold = lambda v: -2*fourier(v)[1]
 
 # ---------- stretch scans and one-dimensional ground states ----------
@@ -126,4 +128,10 @@
 t1, t2 = A1*X1['Mu'][0], 0.5*A2*X2['Mu'][0]
 assert A1 > 0 and abs((t1+t2)/(AV['Mu'][0]-Aeq[0])-1) < 0.25
+# anharmonic zero-point shift: DVR against second-order perturbation theory
+ANH = {k: E0[k]-0.5*np.sqrt(kS/RED[k]) for k in MASS}
+cc = np.array(cf); k3 = cc[:, 1]-cc[:, 0]; k4 = 7/12*cc[:, 0]-1.5*cc[:, 1]+cc[:, 2]
+wS = np.sqrt(kS/RED['H']); s2 = 1/(2*RED['H']*wS)
+deltaH = 3*k4*s2**2-11*k3**2*s2**3/wS
+assert abs(deltaH-ANH['H']).max() < 2/CM
 
 # ---------- normal modes, torsional inertia and potential ----------
@@ -136,5 +144,4 @@
     t = np.cross(ax[0], X); t[:4] = 0
     return np.sqrt(ev), np.sum((Q.T @ (s*t.ravel()))**2)
-ANH = {k: E0[k]-0.5*np.sqrt(kS/RED[k]) for k in MASS}
 V, VS, ZP, FF, TOP = {}, {}, {}, {}, {}
 for k in MASS:
@@ -148,8 +155,12 @@
 rho2 = MASS['H']*(Xe[:, 1]**2+Xe[:, 2]**2); Ia, Ib = rho2[2:4].sum(), rho2[4:].sum()
 assert abs(0.5/FF['H'][3]/(Ia*Ib/(Ia+Ib))-1) < 0.02
-V2 = {k: -2*fourier(V[k])[1] for k in MASS}; V2S = {k: -2*fourier(VS[k])[1] for k in MASS}
+V2 = {k: twofold(V[k]) for k in MASS}; V2S = twofold(VS['Mu'])
+assert V2['Mu'] > 0 > V2['D'] and abs(fourier(V['Mu'])[2]) < 0.3*V2['Mu']/2
 wH = np.sqrt(kH/RED['H']); V2law = 0.5*(wH[3]-wH[0])*(sc_mu-1)
-assert V2['Mu'] > 0 > V2['D'] and abs(fourier(V['Mu'])[2]) < 0.3*V2['Mu']/2
-assert abs(V2S['Mu']/V2law-1) < 0.3
+harm = lambda k: 0.5*np.sqrt(kH/RED[k])
+V2harm = twofold(harm('Mu')+np.array([harm('H')[a]+harm('H')[b] for a, b in PARTNER]))
+assert abs(V2harm/V2law-1) < 0.3                     # two-point harmonic law, all three bonds
+V2scan = twofold(0.5*wS)*(sc_mu-1); V2anh = twofold(deltaH)*(sc_mu**2-1)
+assert abs((V2scan+V2anh)/V2S-1) < 0.2               # mass-scaled formula against DVR levels
 mlaw = (np.sqrt(RED['H']/RED['D'])-1)/(sc_mu-1)
 assert 0.5 < V2['D']/V2['Mu']/mlaw < 2.0
@@ -191,5 +202,5 @@
 show('atomic masses H D Mu C (m_e)', [MASS['H'], MASS['D'], MASS['Mu'], mC])
 show('reduced masses H D Mu (m_e)', [RED['H'], RED['D'], RED['Mu']])
-show('sqrt(mu_H/mu_Mu)', sc_mu, '.4f'); show('UHF <S^2> staggered', mfs.spin_square()[0], '.4f')
+show('sqrt(mu_H/mu_Mu), UHF <S^2> staggered', [sc_mu, mfs.spin_square()[0]], '.4f')
 show('UHF E staggered (Eh)', mfs.e_tot, '.6f'); show('E ecl - E stag (cm^-1)', (mfe.e_tot-mfs.e_tot)*CM, '.1f')
 show('r(CC) staggered, eclipsed (bohr)', [Xs[1, 0], Xe[1, 0]], '.4f')
@@ -209,9 +220,12 @@
 show('cos0,2,4,6 terms <A> H (MHz)', aH); show("cos0,2,4,6 terms <A'> Mu (MHz)", aMu)
 show('harmonic ZPE CH2Mu (cm^-1)', ZP['Mu']*CM, '.1f')
+show('anharmonic shift Mu, DVR (cm^-1)', ANH['Mu']*CM, '.1f')
+show('anharmonic shift Mu, 2nd order (cm^-1)', deltaH*sc_mu**2*CM, '.1f')
 show('V CH2Mu (cm^-1)', V['Mu']*CM, '.1f'); show('V CH3 (cm^-1)', V['H']*CM, '.1f')
 show('cos0,2,4,6 terms V CH2Mu (cm^-1)', fourier(V['Mu'])*CM, '.1f')
-show('V2 Mu (cm^-1)', v2*CM, '.1f'); show('V2 Mu (kJ/mol)', v2*KJ)
-show('V2 stretch only: DVR, harmonic law (cm^-1)', [V2S['Mu']*CM, V2law*CM], '.1f')
-show('V2 D (cm^-1)', V2['D']*CM, '.1f'); show('V2 D/V2 Mu, mass law', [V2['D']/v2, mlaw], '.3f')
+show('V2 Mu (cm^-1), (kJ/mol)', [v2*CM, v2*KJ])
+show('V2 stretch harmonic: two-point law, Hessian, scan (cm^-1)', [V2law*CM, V2harm*CM, V2scan*CM], '.1f')
+show('V2 stretch: anharmonic term, formula sum, DVR (cm^-1)', [V2anh*CM, (V2scan+V2anh)*CM, V2S*CM], '.1f')
+show('V2 D (cm^-1)', V2['D']*CM, '.1f'); show('V2 D/V2 Mu, harmonic mass law', [V2['D']/v2, mlaw], '.3f')
 show('F CH2Mu (cm^-1)', FF['Mu']*CM); show('F mean CH2Mu, CH3 (cm^-1)', [F0*CM, fourier(FF['H'])[0]*CM])
 show('300 K: kT (cm^-1), u, I1/I0, quantum factor', [CM/beta, uu, bessel, kubo], '.3f')
```

Output now:

```
|mu_mu/mu_p|: 3.183345
proton contact constant (MHz bohr^3): 4469.88
same for density 1/pi (MHz): 1422.81
atomic masses H D Mu C (m_e): 1837.15 3671.48 207.77 21874.66
reduced masses H D Mu (m_e): 1694.81 3143.82 205.81
sqrt(mu_H/mu_Mu), UHF <S^2> staggered: 2.8696 0.7632
UHF E staggered (Eh): -78.568736
E ecl - E stag (cm^-1): 26.0
r(CC) staggered, eclipsed (bohr): 2.8313 2.8316
columns: theta (deg): 0 30 60 90
r_e (bohr): 2.0594 2.0555 2.0494 2.0469
k Hessian (Eh/bohr^2): 0.3539 0.3602 0.3700 0.3738
k scan (Eh/bohr^2): 0.3563 0.3613 0.3689 0.3722
A at r_e (MHz): 146.87 112.17 45.67 15.10
B0+B2cos^2 (MHz): 146.87 113.92 48.04 15.10
B0 B2 (MHz): 15.10 131.77
local w_H (cm^-1): 3171 3200 3243 3259
C-Mu normal mode (cm^-1): 9094 9175 9300 9347
next two modes, Mu at 0 then 90 (cm^-1): 3746 3826 3781 3948
<x> H (bohr): 0.0324 0.0319 0.0310 0.0308
<x> Mu (bohr): 0.0967 0.0940 0.0903 0.0893
<x^2> H, Mu at 0 (bohr^2): 0.0221 0.0737
Morse a (1/bohr), D (Eh) at 0: 1.0421 0.1640
3a/(4 mu w) H, Mu (bohr): 0.0318 0.0913
Mu weight outside scan at 0: 0.0071
dA/dx (MHz/bohr), d2A/dx2 (MHz/bohr^2) at 0: 124.5 329.3
Mu shift at 0: linear, quadratic, full (MHz): 12.05 12.13 30.36
<A> H (MHz): 155.17 118.31 47.87 15.62
<A'> Mu (MHz): 177.22 134.98 54.11 17.14
<A'> D (MHz): 152.75 116.53 47.23 15.47
cos0,2,4,6 terms <A> H (MHz): 83.86 69.99 1.54 -0.22
cos0,2,4,6 terms <A'> Mu (MHz): 95.42 80.32 1.76 -0.28
harmonic ZPE CH2Mu (cm^-1): 19087.0 19119.9 19202.4 19222.1
anharmonic shift Mu, DVR (cm^-1): -135.0 -117.3 -91.6 -86.3
anharmonic shift Mu, 2nd order (cm^-1): -136.0 -116.1 -86.4 -80.2
V CH2Mu (cm^-1): 0.0 73.9 153.1 203.0
V CH3 (cm^-1): 0.0 13.7 -0.0 13.7
cos0,2,4,6 terms V CH2Mu (cm^-1): 109.5 -94.0 -8.0 -7.4
V2 Mu (cm^-1), (kJ/mol): 188.09 2.25
V2 stretch harmonic: two-point law, Hessian, scan (cm^-1): 82.3 82.0 64.6
V2 stretch: anharmonic term, formula sum, DVR (cm^-1): 50.1 114.6 107.6
V2 D (cm^-1): -25.1
V2 D/V2 Mu, harmonic mass law: -0.133 -0.142
F CH2Mu (cm^-1): 17.85 17.93 17.91 17.92
F mean CH2Mu, CH3 (cm^-1): 17.91 15.32
300 K: kT (cm^-1), u, I1/I0, quantum factor: 208.510 0.451 0.220 0.945
columns: T (K): 100 200 300 400
<cos2th> CH2Mu: 0.503 0.303 0.212 0.162
A'_mu (MHz): 136.1 119.9 112.5 108.5
A_mu unscaled (MHz): 433.2 381.7 358.2 345.4
A_p in CH2Mu (MHz): 66.1 73.2 76.4 78.2
A_p ethyl (MHz): 83.9 83.9 83.9 83.9
group mean (MHz): 89.4 88.8 88.4 88.3
A'_mu/A_p ethyl: 1.623 1.430 1.342 1.294
300 K ratio: stretch only, torsion only, closed: 1.138 1.178 1.344
300 K A'_D (MHz), ratio: 80.637 0.962
PBE0 A at 0, 60 deg (MHz): 143.63 37.20
ln[A(.25)/A(0)]/.25 UHF, PBE0 (1/bohr): 1.056 0.834
finished without a failed check
```

The printed V2 of 188 cm⁻¹ for Mu is an upper estimate. The program measures the anharmonic shifts from the scan curvatures but adds them to Hessian frequencies, so the difference between the two harmonic stretch barriers (65 and 82 cm⁻¹) is counted twice. With the DVR stretch barrier of 108 cm⁻¹ taken as a whole, V2 is about 171 cm⁻¹ and the 300 K ratio about 1.32 instead of 1.34.
